# Kerr index of a two-band semiconductor by numerical Kramers-Kronig transformation

## Definitions and model

A direct-gap crystal has gap \(E_g\), refractive index \(n\), and one spin-degenerate pair of parabolic bands with pair energy

\[
\varepsilon(k)=E_g+\frac{\hbar^2k^2}{2\mu}.
\]

Two parallel vector potentials \(A_j\cos\omega_jt\) act on it: a weak probe (\(j=1\)) and a pump (\(j=2\)). Define

\[
x_j=\frac{\hbar\omega_j}{E_g},\quad y=x_1-1,\quad
I_j=\tfrac12 n\epsilon_0c\,\omega_j^2A_j^2,\quad U=\frac{e^2A_2^2}{4\mu}.
\]

The pump lies below the gap, \(x_2<1\), and \(n\) is taken as constant. For a single beam the Kerr index \(n_2\) is defined by \(\Delta n=n_2I\), and the two-photon coefficient by \(dI/dz=-\beta I^2\).

The interband momentum \(p\) along the field is taken as the same for all \(\mathbf k\). Its size follows from the two-band splitting

\[
\sqrt{E_g^2+4(\hbar kp/m)^2}\simeq E_g+\frac{2\hbar^2k^2p^2}{m^2E_g}
\quad\Rightarrow\quad \frac1\mu=\frac{4p^2}{m^2E_g}.
\]

An isotropic mass and a direction-independent \(p\) stand in for the full set of valence bands. Excitons are left out.

## Absorption changed by the pump

The interband coupling is \(2V_j\cos\omega_jt\), with \(V_j=epA_j/2m\). The intraband part of \((e/m)\mathbf p\cdot\mathbf A\) changes the pair energy by \(\hbar e\,\mathbf k\cdot\mathbf A/\mu\). The \(A^2\) term of the Hamiltonian is common to both bands and drops out. Integrated over time, the energy change gives the phase

\[
\sum_j\eta_j\sin\omega_jt,\qquad \eta_j=\frac{e\,\mathbf k\cdot\mathbf A_j}{\mu\omega_j}.
\]

Expand \(e^{i\eta\sin\omega t}\simeq1-\eta^2/4+(\eta/2)(e^{i\omega t}-e^{-i\omega t})\) and note that \(V_2\eta_1=V_1\eta_2\,\omega_2/\omega_1\). The amplitudes for absorbing \(\omega_1+\omega_2\) and \(\omega_1-\omega_2\) are

\[
-\tfrac12V_1\eta_2\Big(1+\frac{\omega_2}{\omega_1}\Big),\qquad
+\tfrac12V_1\eta_2\Big(1-\frac{\omega_2}{\omega_1}\Big).
\]

These are the two-photon and Raman terms. In the direct line at \(\omega_1\), the two contributions containing \(V_2\eta_1\eta_2\) have opposite signs and cancel. This leaves \(V_1(1-\eta_2^2/4)\), whose square is reduced by the fraction \(\eta_2^2/2\): the linear Stark term.

The pump also mixes the bands. In second order the two levels move apart by

\[
\delta\varepsilon=2V_2^2\left[\frac1{\varepsilon-\hbar\omega_2}+\frac1{\varepsilon+\hbar\omega_2}\right]
=\frac{UE_g\,\varepsilon}{\varepsilon^2-\hbar^2\omega_2^2},
\]

where \(V_2^2=UE_g/4\) by the mass relation. This is the quadratic Stark term. Floquet diagonalization of a two-level system (splitting 1.3, drive frequency 0.6, coupling amplitude 0.01) gives 0.99992 of this shift.

**Sum over k.** Put \(k=\kappa\sqrt y\) with \(\kappa=\sqrt{2\mu E_g}/\hbar\). With spin, the number of pairs per volume in \(dy\) is \(\kappa^3\sqrt y\,dy/2\pi^2\). With \(V_1^2=U_1E_g/4\) and \(U_1=e^2A_1^2/4\mu\), the golden rule gives the rate \(U_1\kappa^3\sqrt y/4\pi\hbar\). Multiplying by \(\hbar\omega_1/I_1\),

\[
\alpha=C\frac{\sqrt y}{x_1},\qquad C=\frac{\kappa^3e^2\hbar}{8\pi\mu n\epsilon_0cE_g}.
\]

The angular average \(\langle\cos^2\theta\rangle=1/3\) gives \(\langle\eta_2^2\rangle/4=(2/3)(U/E_g)\,y/x_2^2\), with \(y\) taken at the pair energy reached. An energy shift changes a spectrum \(\rho(\varepsilon)\) by \(-d(\rho\,\delta\varepsilon)/d\varepsilon\). The pump therefore changes \(\sqrt y\) by \((U/E_g)T\), where

\[
\begin{aligned}
T={}&\frac{2}{3x_2^2}\Big[\Big(1+\frac{x_2}{x_1}\Big)^2(y+x_2)^{3/2}
+\Big(1-\frac{x_2}{x_1}\Big)^2(y-x_2)^{3/2}-2y^{3/2}\Big]\\
&-\frac{d}{dx_1}\frac{\sqrt y\,x_1}{x_1^2-x_2^2}.
\end{aligned}
\]

Each power is zero below its threshold. Since \(U/E_g=BI_2/x_2^2\),

\[
\Delta\alpha=CB\,I_2F,\qquad F=\frac{T}{x_1x_2^2},\qquad B=\frac{e^2\hbar^2}{2\mu n\epsilon_0cE_g^3}.
\]

## Removing the low-frequency divergence

Let \(x_2\to0\) at fixed \(A_2\) and \(y>0\). To order \(x_2^2\) the square bracket contains three pieces: the second difference of \(y^{3/2}\), which is \(\tfrac34x_2^2y^{-1/2}\); the cross term \((2x_2/x_1)(2x_2)(\tfrac32y^{1/2})\); and \(2(x_2/x_1)^2y^{3/2}\). Hence \(T\to L\), with

\[
L=\frac23\left[\frac{3}{4\sqrt y}+\frac{6\sqrt y}{x_1}+\frac{2y^{3/2}}{x_1^2}\right]-\frac{d}{dx_1}\frac{\sqrt y}{x_1}.
\]

At the band edge the acceleration part \(+1/(2\sqrt y)\) cancels the light-shift part \(-1/(2\sqrt y)\). At \(y=10^{-4}\) and \(x_2=10^{-6}\), the sum is \(1.1\times10^{-3}\) of the light-shift term.

The rest of \(L\) should also vanish. A static uniform \(\mathbf A\) can be removed by a phase factor on the wavefunctions; it relabels \(\mathbf k\) and leaves the sum over the band unchanged. The model violates this because it combines parabolic bands and a constant \(p\) with state mixing, which in a consistent model makes both the band curvature and \(p\) depend on \(\mathbf k\). At fixed intensity the error appears as \(L/(x_1x_2^2)\), so we use

\[
F_{\rm reg}=\frac{T-L}{x_1x_2^2}.
\]

Since \(L\) does not depend on \(x_2\), this subtraction restores the static limit at every fixed \(x_1\ne1\) without adding a further dependence on pump frequency to \(T\). Missing terms of order \(x_2^2\) in \(T\) would still contribute a finite amount to the index, so the removal is not a unique completion of the model. It leaves absorption below the gap unchanged, since \(L\) starts at \(x_1=1\).

## The transform and its numerical form

At fixed pump frequency the probe response is linear and causal, so

\[
\Delta n(\omega_1)=\frac c\pi\,P\!\!\int_0^\infty\frac{\Delta\alpha(\omega')}{\omega'^2-\omega_1^2}\,d\omega'.
\]

Now set \(x_1=x_2=x\). In a cubic response, \(|E_1+E_2|^2(E_1+E_2)\) contains \(2|E_2|^2E_1\), whereas one beam gives \(|E|^2E\). The one-beam coefficient is half the cross-beam one:

\[
n_2=\frac{\hbar c}{2\pi E_g}CB\,G(x),\qquad
G(x)=P\!\!\int_0^\infty\frac{F_{\rm reg}(x';x)}{x'^2-x^2}\,dx'.
\]

The same half applied to the two-photon term gives

\[
\beta=\frac43\,CB\,\frac{(2x-1)^{3/2}}{x^5},\qquad x>\tfrac12.
\]

The integral is evaluated in three ranges.

1. On \([1-x,1]\) the two-photon term alone contributes. For \(x>1/2\) the pole at \(x'=x\) lies inside, and a Cauchy-weighted rule integrates \(F/(x'+x)\) against \(1/(x'-x)\).
2. Above the gap put \(x'=1+s^2\). The factor \(dx'=2s\,ds\) cancels the \(y^{-1/2}\) singularity. The first range in \(s\) is \([0,\sqrt x]\).
3. The last range is \([\sqrt x,\infty)\), which begins at the Raman threshold \(x'=1+x\).

## Analytic transform

An independent value of \(G\) measures the numerical error.

**Acceleration terms.** Let \(\Phi(z)\) be analytic off the cut, apart from a pole \(c_1/z+c_2/z^2+c_3/z^3\), with \({\rm Im}\,\Phi=F\) just above the cut. If \(\Phi\) grows no faster than \(z^{1/2}\), the large circle contributes nothing to the contour integral of \(\Phi/(z^2-x^2)\). The residues at \(\pm x\) and 0 give

\[
P\!\!\int\frac{F\,dx'}{x'^2-x^2}=\pi\left[\frac{{\rm Re}\,\Phi(x)-\Phi(-x)}{2x}-\frac{c_1}{x^2}-\frac{c_3}{x^4}\right].
\]

Just above the cut \((1-z)^{3/2}=iy^{3/2}\), \((1-z)^{1/2}=-iy^{1/2}\) and \((1-z)^{-1/2}=iy^{-1/2}\). With \(b=x\) held fixed in \(\Phi\), the terms before removal and the static part correspond to

\[
\Phi_a=\frac{2}{3b^4}\left[\frac{(z+b)^2(1-b-z)^{3/2}+(z-b)^2(1+b-z)^{3/2}}{z^3}-\frac{2(1-z)^{3/2}}{z}\right],
\]

\[
\Phi_0=\frac{2}{3b^2}\left[\frac{3}{4z\sqrt{1-z}}-\frac{6\sqrt{1-z}}{z^2}+\frac{2(1-z)^{3/2}}{z^3}\right].
\]

Write \(S_r=(1-x)^r+(1+x)^r\), \(d=\sqrt{1-x}-\sqrt{1+x}\) and \(W=(1-2x)_+^{3/2}+(1+2x)^{3/2}\), where + means zero for a negative argument. For \(\Phi_a\), expanding the numerators about \(z=0\) gives

\[
c_1+\frac{c_3}{x^2}=\frac{2}{3x^4}\Big[2S_{3/2}-3xd+\tfrac38x^2S_{-1/2}-2\Big],
\]

while \({\rm Re}\,\Phi_a(x)-\Phi_a(-x)=(2/3x^5)(4W-2S_{3/2})\). For \(\Phi_0\) the poles are \(c_1=(2/3x^2)(9/2)\) and \(c_3=(2/3x^2)(2)\). The two transforms are \(\pi/(3x^6)\) times

\[
M_a=4W-6S_{3/2}+6xd-\tfrac34x^2S_{-1/2}+4,
\]

\[
M_0=2S_{3/2}-6xd+\tfrac34x^2S_{-1/2}-4-9x^2.
\]

Their difference is

\[
M=4W-8S_{3/2}+12xd-\tfrac32x^2S_{-1/2}+8+9x^2.
\]

**Quadratic Stark term.** Removing the static part uses \(x'/(x'^2-x^2)-1/x'=x^2/[x'(x'^2-x^2)]\). After one integration by parts, whose boundary terms vanish,

\[
G_s=-\int_1^\infty\frac{\sqrt{x'-1}\,(3x'^2-x^2)}{x'^3(x'^2-x^2)^3}\,dx'.
\]

With \(t=x^2/x'^2\), \((3-t)/(1-t)^3=\sum_j(j+1)(j+3)t^j\). The remaining integrals are beta functions \({\rm B}\), so

\[
G=\frac{\pi M}{3x^6}-\sum_{j=0}^\infty(j+1)(j+3)\,x^{2j}\,{\rm B}\!\left(\tfrac32,\tfrac{11}2+2j\right).
\]

**Limits.** In the expansion of \(M\), the orders \(x^0\), \(x^2\) and \(x^4\) cancel. The \(x^6\) coefficient is \(7/2-7/64-21/32-105/128=245/128\), so

\[
G(0)=\frac{245\pi}{384}-3{\rm B}\!\left(\tfrac32,\tfrac{11}2\right)=1.811.
\]

Without removal, \(M_a\simeq45x^4/32\) and the static light shift leave \(G\simeq D/x^2\), with \(D=15\pi/32-3{\rm B}(3/2,7/2)=1.1045\). The numerical transform at \(x=0.02\) gives \(x^2G=1.1054\).

Near the gap put \(\delta=1-x\) and \(x'-1=\delta u\). The integral for \(G_s\) tends to \(-(\pi/32)\delta^{-3/2}\). This counts the energy shift only. The full fourth-order shift \(+V^4/\Delta^3\) of the ground level, coupled by \(V\) to a pair state detuned by \(\Delta\), which includes state mixing, gives twice as much when summed over the band, \(-(\pi/16)\delta^{-3/2}\). Perturbation theory fails there once the light shift is comparable with the detuning.

## Error analysis

At \(x=0.2\), 0.45, 0.6, 0.7 and 0.85, the largest difference between numerical and analytic \(G\) is \(1.6\times10^{-11}\), relative to the larger of 1 and \(|G|\).

Accuracy falls at small \(x\). The separate terms grow as \(x^{-4}\) while their sum stays finite, so a relative quadrature error \(\epsilon\) in each becomes an absolute error of order \(\epsilon x^{-4}\). The analytic form loses more, since rounding in \(M\) is divided by \(x^6\); below about \(x=0.01\) the limit \(G(0)\) is the better choice.

The zero is well conditioned. Between \(x=0.6844\), where \(G=0\), and 0.7, where \(G=-0.789\), the mean slope is about \(-51\). An error of 0.01 in \(G\) moves the zero by about \(2\times10^{-4}\). The uncertainty therefore comes from the model:

| Treatment | Zero, \(x\) |
|---|---:|
| Static part removed before transform | 0.684 |
| \(D/x^2\) alone removed afterwards | 0.698 |
| No removal | 0.744 |
| \(G_s\) omitted | 0.696 |
| \(G_s\) doubled | 0.674 |

The last two rows use the first row's removal. Doubling \(G_s\) is close to the size of the state mixing that \(T\) omits, which is the change of the interband matrix element by the pump. The full fourth-order interband term of the same parabolic pairs, with the same removal, is 2.1 to 2.3 times \(G_s\) for \(x\) up to 0.9; it gives \(G(0)=1.55\), \(G=6.67\) at \(x=0.5633\), and a zero at 0.672. Within these variants that respect the low-frequency limit, the sign change lies at 0.67 to 0.70 of the gap.

This range does not bound the model error. A massive-Dirac two-band crystal with the same gap and band-edge mass has mutually consistent bands and matrix elements, and needs no removal. Its zero lies at \(x=0.636\), and its static value is \(G(0)=8\sqrt2/15=0.754\). At \(x=0.5633\) it gives \(G=4.01\), where the present model gives 7.15, and at \(x=0.7\) its two-photon coefficient is 34% lower. The present model is therefore a guide to the sign pattern and the order of magnitude, not to the digits of \(n_2\).

## Worked example

Take rough GaAs-like values: \(E_g=1.42\) eV, \(\mu=0.04m_0\), \(n=3.4\). Then \(C=2.62\times10^4\ {\rm cm^{-1}}\), \(B=3.69\times10^{-13}\ {\rm cm^2/W}\), and \(G=1\) corresponds to \(n_2=2.136\times10^{-14}\ {\rm cm^2/W}\).

At 1550 nm, \(x=0.563\). The two-photon, Raman, linear-Stark, quadratic-Stark and static-removal parts add to

\[
G=23.567+5.575-15.943-1.979-4.075=7.145,
\]

\[
n_2=7.145\times2.136\times10^{-14}=1.53\times10^{-13}\ {\rm cm^2/W}.
\]

| Wavelength | \(n_2\) (cm²/W) | \(\beta\) (cm/GW) |
|---|---:|---:|
| 1550 nm | \(1.5\times10^{-13}\) | 10 |
| 1310 nm | \(2.1\times10^{-14}\) | 19 |
| 1064 nm | \(-1.2\times10^{-13}\) | 18 |

\(G\) peaks at \(x=0.533\) with the value 7.95 and changes sign once on a grid from 0.10 to 0.95. The zero is at 0.972 eV, or 1276 nm, in this model. The Dirac-type crystal described above would put it near 1373 nm, so the sign at 1310 nm is not settled. The kernel explains how the sign can reverse: added absorption above the probe frequency raises the index, and added absorption below it lowers the index. Once \(x>1/2\), part of the two-photon spectrum lies below the probe. The pump also reduces the direct absorption above the gap, and this loss makes a negative contribution to the index. At the zero the two-photon part of \(G\) is still positive, 9.9, but it has fallen far enough that the two Stark parts and the static removal balance it and the Raman part. Two-photon absorption remains strong at the zero, so a vanishing \(n_2\) does not make the crystal transparent.

**Comparison with the real material.** The gap and index are typical of GaAs at room temperature. The mass is close to that of an electron and light-hole pair; a heavy-hole pair is nearer \(0.06m_0\). Measured \(n_2\) is roughly of order \(10^{-13}\ {\rm cm^2/W}\), positive near 1550 nm and negative near 1064 nm, as here. At fixed gap and index \(CB\propto\mu^{-1/2}\), so replacing the mass by \(0.06m_0\) lowers \(n_2\) at 1550 nm to \(1.25\times10^{-13}\ {\rm cm^2/W}\). This replaces the pair; it does not add a second one.

Three further omissions can be sized.

- The two-band splitting gives \(\hbar^2k^2/2\mu E_g=y+y^2/2\). At the two-photon energy of the zero, \(y=0.369\), so \(k^2\) is 18% above its parabolic value.
- With a rough static permittivity of 13, the exciton Rydberg is 3.2 meV. The Coulomb factor for a p-like pair state is \((1+\gamma^2)\,2\pi\gamma/(1-e^{-2\pi\gamma})\), where \(\gamma^2\) is the Rydberg divided by the pair energy above the gap. At the zero it equals 1.27, but it describes the final state only near zero electron-hole separation, whereas the intermediate s-like pair extends over a distance comparable with \(1/k\) of the final pair. With this extent included and attraction in both states, two-photon absorption rises by 41%. Attraction in the final state alone has no unique size: it gives +8% with the momentum form of the intraband matrix element and −2% with the length form. The resulting shift of the zero was not computed.
- With a rough gap slope of \(-0.45\) meV/K, and with \(x\) at the zero held fixed, heating by 50 K moves the zero from 1276 to 1296 nm.

At 1 GW/cm² and 1550 nm the bound index change is \(1.53\times10^{-4}\). The peak field is 0.47 MV/cm and the Keldysh parameter \(\omega\sqrt{\mu E_g}/eE\) is 14.7, so the multiphoton expansion is appropriate rather than a tunnelling description. A square 100 fs pulse creates \(\beta I^2\tau/2\hbar\omega=4.0\times10^{15}\ {\rm cm^{-3}}\) pairs. Their Drude index change, \(-e^2N/(2n\epsilon_0\mu\omega^2)=-3.2\times10^{-5}\), is 21% of the bound change in size. It grows linearly with pulse length at fixed intensity, so for a 1 ps pulse it would exceed the bound change, if depletion is neglected. Band filling is not included in this estimate. In the Dirac-type crystal it and the change of mass with energy together multiply the carrier index change at 1550 nm by about 1.04 for pairs as created, whose momenta favour the field direction, and by about 1.3 once they have relaxed to a thermal distribution at 300 K. The factor would be about 1.5 only if all of them sat exactly at the band edge. The numerical output lists further values of \(G\).

## Calculated quantities

```
Gap (rough GaAs-like input): 1.42 eV
Reduced mass (rough input): 0.040 m0
Linear index (rough input): 3.4
Linear absorption scale C: 2.6206e+04 1/cm
Pump scale B: 3.6860e-13 cm2/W
n2 for G = 1: 2.1363e-14 cm2/W
Cross-beam/one-beam two-photon rate: 3.9997
Floquet / formula light shift: 0.999923
Band-edge sum / light-shift term: 1.11e-03
Largest numeric-analytic G error: 1.6e-11
Low-x coefficient of unremoved G, 1/x^2: 1.1045
Same from numerical transform, x = 0.02: 1.1054
G at x -> 0 after removal: 1.8111
G at x = 0.1, unremoved: 112.791
G at x = 0.1, removed: 1.8623
G at x = 0.3: 2.3947
G at x = 0.5: 6.1195
G at x = 0.6: 5.0528
G at x = 0.7: -0.7894
G at x = 0.8: -4.8703
G at x = 0.9: -9.5946
Peak position: 0.5333 Eg
G at peak: 7.9455
Sign change: 0.6844 Eg
Sign change photon energy: 0.9718 eV
Sign change wavelength: 1275.8 nm
Sign change, no static removal: 0.7436 Eg
Sign change, only 1/x^2 pole removed: 0.6979 Eg
Sign change, regularized Stark absent: 0.6959 Eg
Sign change, regularized Stark doubled: 0.6743 Eg
1550 nm: x = 0.5633, n2 = 1.527e-13 cm2/W, beta = 10.23 cm/GW
1310 nm: x = 0.6665, n2 = 2.065e-14 cm2/W, beta = 18.82 cm/GW
1064 nm: x = 0.8206, n2 = -1.202e-13 cm2/W, beta = 17.77 cm/GW
G part at 1550 nm, two-photon: 23.5673
G part at 1550 nm, Raman: 5.5753
G part at 1550 nm, linear Stark: -15.9433
G part at 1550 nm, quadratic Stark: -1.9792
G part at 1550 nm, removed static: -4.0747
G total at 1550 nm: 7.1455
Intensity for estimates: 1.0 GW/cm2
Peak optical field: 0.471 MV/cm
Keldysh parameter at 1550 nm: 14.7
Bound index change at 1550 nm: 1.527e-04
Pulse length (square pulse): 100 fs
Two-photon carriers at pulse end: 3.99e+15 1/cm3
Their Drude index change: -3.16e-05
k^2 excess from nonparabolicity at 2x: 18.4 %
Static permittivity (rough input): 13
Exciton Rydberg: 3.22 meV
Coulomb factor, two-photon, at sign change: 1.274
n2 at 1550 nm with mass 0.06 m0: 1.246e-13 cm2/W
Gap slope (rough input): -0.45 meV/K
Sign change wavelength, 50 K hotter: 1296.4 nm
```
